# Where silicon's equilibrium conductivity is smallest: a numerical check

```python
# Result under test: at equilibrium (n p = ni^2) the conductivity
#   sigma = e (n mu_n + p mu_p)
# is smallest at p = ni sqrt(mu_n/mu_p), where sigma = 2 e ni sqrt(mu_n mu_p).
# n, p: electron and hole densities (cm^-3); ni: intrinsic density (cm^-3);
# mu_n, mu_p: mobilities (cm^2/(V s)); sigma: conductivity (S/cm);
# net doping = acceptors minus donors (cm^-3); energies in eV from valence edge.
# The independent road uses Fermi-Dirac band integrals and numerical searches.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

e = const.e
k_ev = const.k / const.e
T0 = 300.0
kT0 = k_ev * T0
mu_n, mu_p = 1400.0, 450.0
ni = 1.0e10                      # rough value for silicon at 300 K
Nc0, Nv0 = 2.9e19, 3.1e19        # rough effective band densities at 300 K
gap0 = kT0 * np.log(Nc0 * Nv0 / ni**2)   # gap that reproduces the chosen ni
gap_slope = -2.6e-4              # rough gap change, eV/K

t = np.linspace(0.0, 9.0, 2001)
dt = t[1] - t[0]


def fermi_integral(eta):
    """Normalized half-order Fermi-Dirac integral, energy = kT t^2."""
    f = 4 / np.sqrt(np.pi) * t**2 / (1 + np.exp(t**2 - eta))
    return dt * (f.sum() - 0.5 * (f[0] + f[-1]))


def carriers(fermi, T=T0):
    kT = k_ev * T
    gap = gap0 + gap_slope * (T - T0)
    scale = (T / T0)**1.5
    n = Nc0 * scale * fermi_integral((fermi - gap) / kT)
    p = Nv0 * scale * fermi_integral(-fermi / kT)
    return n, p


def conductivity(n, p, mn=mu_n, mp=mu_p):
    return e * (n * mn + p * mp)


def search_minimum(mn, mp, T=T0):
    """Minimize conductivity over the Fermi level, with no derived formula."""
    res = minimize_scalar(
        lambda f: np.log(conductivity(*carriers(f, T), mn, mp)),
        bounds=(0.2, 0.9), method="bounded", options={"xatol": 1e-11})
    n, p = carriers(res.x, T)
    return res.x, n, p, conductivity(n, p, mn, mp)


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


# Derived formulas
b = mu_n / mu_p
p_min = ni * np.sqrt(b)
n_min = ni / np.sqrt(b)
sigma_min = 2 * e * ni * np.sqrt(mu_n * mu_p)
sigma_i = e * ni * (mu_n + mu_p)
shift = 0.5 * kT0 * np.log(b)
doping_min = p_min - n_min

# Mass action holds over a range of Fermi levels
for f in (0.35, 0.50, 0.65, 0.80):
    n, p = carriers(f)
    assert close(n * p, ni**2, 1e-4)

# Location and value of the minimum; search resolution limits the location
f_num, n_num, p_num, s_num = search_minimum(mu_n, mu_p)
assert close(p_num, p_min, 1e-5) and close(n_num, n_min, 1e-5)
assert close(s_num, sigma_min, 1e-8)
assert close(mu_n * n_num, mu_p * p_num, 1e-5)

# Intrinsic level found from equal densities, then Fermi-level shift
f_i = brentq(lambda f: np.log(carriers(f)[1] / carriers(f)[0]),
             0.2, 0.9, xtol=1e-14)
assert close(f_i - f_num, shift, 1e-4)
assert close(conductivity(*carriers(f_i)), sigma_i, 1e-8)
assert close(s_num / conductivity(*carriers(f_i)),
             2 * np.sqrt(mu_n * mu_p) / (mu_n + mu_p), 1e-8)

# The mobility difference alone decides the side of the minimum
_, n_eq, p_eq, _ = search_minimum(900.0, 900.0)
_, n_sw, p_sw, _ = search_minimum(mu_p, mu_n)
assert close(p_eq, n_eq, 1e-5)
assert n_sw > ni > p_sw and close(n_sw, p_min, 1e-5)

# Algebra: the excess over the minimum is a perfect square; curvature
P, I, A, B = sp.symbols("P I A B", positive=True)
excess = A * I**2 / P + B * P - 2 * I * sp.sqrt(A * B)
square = (sp.sqrt(A) * I / sp.sqrt(P) - sp.sqrt(B) * sp.sqrt(P))**2
assert sp.simplify(sp.expand(excess - square)) == 0
curvature = sp.diff(A * I**2 / P + B * P, P, 2)
assert sp.simplify(curvature - 2 * A * I**2 / P**3) == 0


# Doping road: neutrality solved numerically with the band integrals
def neutral(x):
    """Densities for net acceptor density x*ni."""
    f = brentq(lambda g: (carriers(g)[1] - carriers(g)[0]) / ni - x,
               0.2, 0.9, xtol=1e-15)
    return carriers(f)


def sigma_doped(x):
    return conductivity(*neutral(x))


for x in (-3.0, 0.7, 2.0, 40.0):
    formula = e * ni * ((mu_n + mu_p) * np.sqrt(x**2 + 4)
                        - (mu_n - mu_p) * x) / 2
    assert close(sigma_doped(x), formula, 1e-7)
best = minimize_scalar(lambda x: sigma_doped(x) / sigma_i, bounds=(-5, 5),
                       method="bounded", options={"xatol": 1e-8})
assert close(best.x * ni, doping_min, 1e-4)
h = 1e-3
slope = (sigma_doped(h) - sigma_doped(-h)) / (2 * h * ni * e)
assert close(slope, -(mu_n - mu_p) / 2, 1e-5)
x_back = brentq(lambda x: sigma_doped(x) / sigma_doped(0.0) - 1, 1.5, 5.0)
p_back = neutral(x_back)[1]
assert close(p_back, b * ni, 1e-6)

# Atomic-unit road, converted back to S/cm
a0 = const.physical_constants["atomic unit of length"][0]
mobility_unit = e * a0**2 / const.hbar * 1e4
sigma_unit = e**2 / (const.hbar * a0) / 100
ni_au = ni * (a0 * 100)**3
sigma_au = 2 * ni_au * np.sqrt(mu_n * mu_p) / mobility_unit
assert close(sigma_au * sigma_unit, s_num, 1e-7)

# Sizes of effects outside the simple model
residual = 1e12
sigma_res = sigma_doped(residual / ni)
T1 = 310.0
mu_n1 = mu_n * (T1 / T0)**-2.4      # rough phonon-limited power laws
mu_p1 = mu_p * (T1 / T0)**-2.2
_, n1, p1, s1 = search_minimum(mu_n1, mu_p1, T1)
ni1 = np.sqrt(n1 * p1)
assert close(p1 / ni1, np.sqrt(mu_n1 / mu_p1), 1e-5)
total_dopants = 1e12
ratio = (total_dopants / 1e17)**0.7  # rough empirical law, extrapolated far below 1e17 cm^-3
mobility_loss = ratio / (1 + ratio)
degeneracy = 1 - p_num / (Nv0 * np.exp(-f_num / kT0))
assert close(degeneracy, p_num / Nv0 / 2**1.5, 1e-2)
field, v_sat = 100.0, 1e7
drift_fraction = mu_n * field / v_sat

# Screening length from the numerical response of charge to potential
eps_r = 11.7
eps = eps_r * const.epsilon_0 / 100     # F/cm
step = 1e-5
n_a, p_a = carriers(f_num + step)
n_b, p_b = carriers(f_num - step)
response = -((p_a - n_a) - (p_b - n_b)) / (2 * step)
length_num = np.sqrt(eps / (e * response))
length = np.sqrt(eps * kT0 / (e * (n_min + p_min)))
assert close(length_num, length, 1e-5)
thickness, width = 220.0, 450.0         # nm
interface = 1e10                        # cm^-2, rough
equivalent = interface / (thickness * 1e-7)
holes_per_cm = p_min * thickness * width * 1e-14


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Temperature", T0, "K")
show("Thermal energy kT", kT0, "eV", ".5f")
show("Electron mobility", mu_n, "cm^2/(V s)")
show("Hole mobility", mu_p, "cm^2/(V s)")
show("Intrinsic density (rough input)", ni, "cm^-3", ".3e")
show("Band density Nc (rough input)", Nc0, "cm^-3", ".2e")
show("Band density Nv (rough input)", Nv0, "cm^-3", ".2e")
show("Gap set by these inputs", gap0, "eV", ".4f")
show("Mobility ratio mu_n/mu_p", b, "", ".4f")
show("Geometric mean mobility", np.sqrt(mu_n * mu_p), "cm^2/(V s)", ".2f")
show("p/ni at minimum, formula", p_min / ni, "", ".5f")
show("p/ni at minimum, numerical search", p_num / ni, "", ".5f")
show("n/ni at minimum, formula", n_min / ni, "", ".5f")
show("Hole density at minimum", p_min, "cm^-3", ".4e")
show("Electron density at minimum", n_min, "cm^-3", ".4e")
show("Minimum conductivity, formula", sigma_min, "S/cm", ".4e")
show("Minimum conductivity, numerical search", s_num, "S/cm", ".4e")
show("Minimum conductivity, converted", sigma_min * 100, "S/m", ".4e")
show("Minimum conductivity, atomic units", sigma_au, "a.u.", ".4e")
show("Atomic unit of conductivity", sigma_unit, "S/cm", ".4e")
show("Resistivity at minimum", 1 / sigma_min, "ohm cm", ".4e")
show("Intrinsic conductivity", sigma_i, "S/cm", ".4e")
show("Minimum/intrinsic conductivity", sigma_min / sigma_i, "", ".4f")
show("Fermi level below intrinsic level", shift, "eV", ".5f")
show("Net acceptor density at minimum", doping_min, "cm^-3", ".4e")
show("Slope d(sigma/e)/dN at N=0, numerical", slope, "cm^2/(V s)", ".2f")
show("Hole density where sigma is intrinsic again", p_back, "cm^-3", ".4e")
show("Net acceptor density there", x_back * ni, "cm^-3", ".4e")
show("Residual net acceptors (rough input)", residual, "cm^-3", ".1e")
show("Conductivity with residual acceptors", sigma_res, "S/cm", ".3e")
show("Same, relative to minimum", sigma_res / sigma_min, "", ".1f")
show("Raised temperature", T1, "K")
show("Gap slope (rough input)", gap_slope, "eV/K", ".1e")
show("ni at raised T / ni at 300 K", ni1 / ni, "", ".2f")
show("p/ni at minimum at raised T", p1 / ni1, "", ".3f")
show("Minimum sigma at raised T / at 300 K", s1 / sigma_min, "", ".2f")
show("Total dopants for scattering estimate", total_dopants, "cm^-3", ".1e")
show("Fractional mobility loss, extrapolated scattering law", mobility_loss, "", ".1e")
show("Fractional degeneracy correction to p", degeneracy, "", ".1e")
show("Field for drift estimate", field, "V/cm")
show("Saturation velocity (rough input)", v_sat, "cm/s", ".1e")
show("Electron drift/saturation velocity", drift_fraction, "", ".3f")
show("Relative permittivity (rough input)", eps_r)
show("Screening length at minimum", length * 1e7, "nm", ".3e")
show("Photonic layer thickness", thickness, "nm")
show("Waveguide width", width, "nm")
show("Interface charge density (rough input)", interface, "cm^-2", ".1e")
show("Interface charge spread over layer", equivalent, "cm^-3", ".2e")
show("Mean holes per cm of waveguide at conductivity minimum", holes_per_cm, "cm^-1", ".1f")
print("verified")
```

Running it gives:

```
Temperature: 300 K
Thermal energy kT: 0.02585 eV
Electron mobility: 1400 cm^2/(V s)
Hole mobility: 450 cm^2/(V s)
Intrinsic density (rough input): 1.000e+10 cm^-3
Band density Nc (rough input): 2.90e+19 cm^-3
Band density Nv (rough input): 3.10e+19 cm^-3
Gap set by these inputs: 1.1282 eV
Mobility ratio mu_n/mu_p: 3.1111
Geometric mean mobility: 793.73 cm^2/(V s)
p/ni at minimum, formula: 1.76383
p/ni at minimum, numerical search: 1.76383
n/ni at minimum, formula: 0.56695
Hole density at minimum: 1.7638e+10 cm^-3
Electron density at minimum: 5.6695e+09 cm^-3
Minimum conductivity, formula: 2.5434e-06 S/cm
Minimum conductivity, numerical search: 2.5434e-06 S/cm
Minimum conductivity, converted: 2.5434e-04 S/m
Minimum conductivity, atomic units: 5.5293e-11 a.u.
Atomic unit of conductivity: 4.5998e+04 S/cm
Resistivity at minimum: 3.9318e+05 ohm cm
Intrinsic conductivity: 2.9640e-06 S/cm
Minimum/intrinsic conductivity: 0.8581
Fermi level below intrinsic level: 0.01467 eV
Net acceptor density at minimum: 1.1969e+10 cm^-3
Slope d(sigma/e)/dN at N=0, numerical: -475.00 cm^2/(V s)
Hole density where sigma is intrinsic again: 3.1111e+10 cm^-3
Net acceptor density there: 2.7897e+10 cm^-3
Residual net acceptors (rough input): 1.0e+12 cm^-3
Conductivity with residual acceptors: 7.213e-05 S/cm
Same, relative to minimum: 28.4
Raised temperature: 310 K
Gap slope (rough input): -2.6e-04 eV/K
ni at raised T / ni at 300 K: 2.23
p/ni at minimum at raised T: 1.758
Minimum sigma at raised T / at 300 K: 2.07
Total dopants for scattering estimate: 1.0e+12 cm^-3
Fractional mobility loss, extrapolated scattering law: 3.2e-04
Fractional degeneracy correction to p: 2.0e-10
Field for drift estimate: 100 V/cm
Saturation velocity (rough input): 1.0e+07 cm/s
Electron drift/saturation velocity: 0.014
Relative permittivity (rough input): 11.7
Screening length at minimum: 2.678e+04 nm
Photonic layer thickness: 220 nm
Waveguide width: 450 nm
Interface charge density (rough input): 1.0e+10 cm^-2
Interface charge spread over layer: 4.55e+14 cm^-3
Mean holes per cm of waveguide at conductivity minimum: 17.5 cm^-1
verified
```
